\section*{Sample rotation and sputter ripples: when the averaged surface stays unstable}

\section{The decision}

A calculation of depth resolution in a sputter profile must choose between two models of the crater floor. In one, the floor recedes flat and roughness may be left out. In the other, roughness grows with sputtered depth and must be carried as an extra broadening. Sample rotation may seem to give permission to use the first model. Within the linear theory below, that permission depends on the sign of one number, the mean of two curvature coefficients. If it is negative, the rotated surface still roughens, without a preferred direction and, unless the two coefficients are equal, more slowly than under a fixed beam.

Let $h(x,y,t)$ be the surface height, with the beam at angle $\theta$ from the surface normal and its projection along $+x$. For small slopes, and wavelengths long compared with the collision cascade,
\begin{equation}
h_t=-v_0+\gamma h_x+S_xh_{xx}+S_yh_{yy}-B\nabla^4h ,\qquad B>0 .
\label{eq:height}
\end{equation}
Subscripts on $h$ denote derivatives. The floor of a valley has positive curvature, so a negative $S$ makes valleys deepen: negative means unstable. The smoothing coefficient $B$ is taken as isotropic, as for an amorphous surface, and the height is the only variable, so surface composition carries no memory.

\section{What rotation does to one wave}

In the frame of the sample the beam azimuth is $\omega t$. Take a wave $\hat h(t)e^{i\mathbf k\cdot\mathbf r}$ whose wavevector has azimuth $\varphi$, and let $\psi=\varphi-\omega t$. The wavevector has component $k\cos\psi$ along the beam projection and $k\sin\psi$ across it. Each derivative brings down a factor $i$ times a component, so
\begin{equation}
\frac{d\hat h}{dt}=\left[i\gamma k\cos\psi-(S_x\cos^2\psi+S_y\sin^2\psi)k^2-Bk^4\right]\hat h .
\label{eq:mode}
\end{equation}
The first term is imaginary and changes only the phase. For the second, use $\cos^2\psi=(1+\cos2\psi)/2$ and $\sin^2\psi=(1-\cos2\psi)/2$:
\begin{equation}
S_x\cos^2\psi+S_y\sin^2\psi=\bar S+\tfrac12(S_x-S_y)\cos2\psi,
\qquad \bar S=\tfrac12(S_x+S_y).
\end{equation}
The real part of (\ref{eq:mode}) then integrates to
\begin{align}
\ln\left|\frac{\hat h(t)}{\hat h(0)}\right|={}&-(\bar Sk^2+Bk^4)t\nonumber\\
&-\frac{(S_x-S_y)k^2}{4\omega}\left[\sin2\varphi-\sin2(\varphi-\omega t)\right].
\label{eq:log}
\end{align}
The bracket lies between $-2$ and $2$ and vanishes after every whole turn. The first line grows with time; the second never exceeds $|S_x-S_y|k^2/(2\omega)$ in magnitude. This is why rotation works: a wave spends equal times along and across the beam, and the logarithms of its growth and decay factors add.

The linear average does not require fast rotation. Speed sets only the excursion within a turn, but that excursion is real roughness: at the stable angle of $35^\circ$ in the example below, the largest transient gain is 1.003 at 1 rpm and 1.3 at $\omega=10^{-3}$ rad/s. As a test, (\ref{eq:mode}) was integrated numerically for the $45^\circ$ example below at $\omega=10^{-3}$ rad/s, slow enough for the logarithm to swing by 1.1. After three turns the amplitude agreed with the averaged law to within one part in $10^4$ of its value.

Equal dwell does matter. If uneven motion gives $\langle\cos^2\psi\rangle=w$ for some wave, its coefficient is $wS_x+(1-w)S_y$ instead of $\bar S$.

\section{What follows from the sign}

Over whole turns the growth rate is
\begin{equation}
\Gamma(k)=-\bar Sk^2-Bk^4 .
\end{equation}
If $\bar S\ge0$, every wave with $k>0$ decays. If $\bar S<0$, all waves with $0<k<\sqrt{|\bar S|/B}$ grow, at every azimuth. Setting $d\Gamma/d(k^2)=|\bar S|-2Bk^2=0$ gives the fastest one:
\begin{equation}
k_*^2=\frac{|\bar S|}{2B},\qquad
\lambda_*=2\pi\sqrt{\frac{2B}{|\bar S|}},\qquad
\Gamma_*=\frac{\bar S^2}{4B}.
\label{eq:peak}
\end{equation}
With a fixed beam the coefficient at constant $\psi$ is a weighted mean of $S_x$ and $S_y$. Its lowest value is $S_{\min}=\min(S_x,S_y)$, reached along one axis. If $S_{\min}<0$, the fixed-beam ripples obey (\ref{eq:peak}) with $S_{\min}$ in place of $\bar S$.

Since $\bar S\ge S_{\min}$, rotation at fixed $\theta$, flux and $B$ cannot raise the peak rate. An unstable rotated surface grows more slowly by the factor $(\bar S/S_{\min})^2$, at a wavelength longer by $\sqrt{S_{\min}/\bar S}$. When $S_x=S_y$, as at normal incidence, rotation gains nothing.

\section{The erosive contributions}

Write $s=\sin\theta$ and $c=\cos\theta$. The beam direction is $\mathbf e=(s,0,-c)$. An ion entering at $\mathbf P=(X,Y,h)$ deposits its energy in a Gaussian cloud centred at $\mathbf P+a\mathbf e$, where $a$ is the mean depth. Let the cloud have the same width $\sigma$ in all directions. The erosion speed at the origin is taken as proportional to the energy density received there.

\subsection{The integral}

The squared distance from cloud centre to origin is
\begin{equation}
|\mathbf P+a\mathbf e|^2=X^2+Y^2+h^2+2a(Xs-hc)+a^2 .
\end{equation}
The area vector of the surface over $dX\,dY$ is $(-h_X,-h_Y,1)\,dX\,dY$. Its product with $-\mathbf e$ shows that the ions arriving there are proportional to $c+sh_X$. Put the origin at a point of zero slope with $h(0,0)=0$. To first order in $h$ the $h^2$ term drops, and the term $-2ahc$ gives a factor $1+ach/\sigma^2$. Completing the square,
\begin{equation}
X^2+2aXs+a^2=(X+as)^2+a^2c^2 ,
\end{equation}
so the contributing impacts have a Gaussian distribution with
\begin{equation}
\langle X\rangle=-as,\quad \langle X^2\rangle=a^2s^2+\sigma^2,\quad
\langle Y\rangle=0,\quad\langle Y^2\rangle=\sigma^2 .
\end{equation}
The speed is therefore
\begin{equation}
v=N\left\langle(c+sh_X)\left(1+\frac{ac}{\sigma^2}h\right)\right\rangle,
\qquad N\propto e^{-a^2c^2/2\sigma^2}.
\end{equation}
On a flat surface $v_0=cN$. If $J$ is the ion flux, $n$ the atomic density and $Y_0$ the yield at normal incidence, then $N=JY_0/n$ at $\theta=0$. Since $c^2=1-s^2$,
\begin{equation}
N=\frac{JY_0}{n}\,e^{a^2s^2/2\sigma^2}.
\end{equation}

Now insert $h=\frac12\kappa_xX^2+\frac12\kappa_yY^2$, with slope $h_X=\kappa_xX$, and keep first order in the curvatures:
\begin{align}
v-v_0&=N\left[s\kappa_x\langle X\rangle+\frac{ac^2}{2\sigma^2}
\left(\kappa_x\langle X^2\rangle+\kappa_y\langle Y^2\rangle\right)\right]\nonumber\\
&=Na\left[-s^2+\frac{c^2}{2}+\frac{a^2s^2c^2}{2\sigma^2}\right]\kappa_x
+\frac{Na\,c^2}{2}\,\kappa_y .
\end{align}
A mixed curvature $h=\kappa_{xy}XY$ adds nothing, because $\langle Y\rangle=\langle XY\rangle=0$. Since $h_t=-v$, and with $A=a^2/2\sigma^2$,
\begin{align}
S_x^{\rm er}&=Na\left[s^2-\tfrac12c^2-As^2c^2\right],\label{eq:sx}\\
S_y^{\rm er}&=-\tfrac12Na\,c^2 .\label{eq:sy}
\end{align}

\subsection{Three effects}

\emph{Flux} gives $+Nas^2$, in $S_x$ only. The impacts that erode a valley floor enter upstream, on a wall that faces away from the beam. That wall intercepts fewer ions, so the floor erodes more slowly. This effect is stabilising.

\emph{Proximity} gives $-Nac^2/2$ in both coefficients. Around a valley floor the entry points are raised, which brings the energy clouds closer to the floor. This effect is destabilising.

\emph{Offset} gives $-NaAs^2c^2$, in $S_x$ only. It is the same proximity effect, enlarged because the impacts are centred a distance $as$ upstream, where the valley wall is higher.

Because $S_y^{\rm er}<0$ for every $\theta<90^\circ$, erosion with a fixed beam is unstable at all these angles. Rotation can stabilise it only by drawing on the flux effect along $x$.

\subsection{Critical angle without recoils}

Averaging (\ref{eq:sx}) and (\ref{eq:sy}) gives
\begin{equation}
\bar S^{\rm er}=\tfrac12Na\left(s^2-c^2-As^2c^2\right).
\label{eq:mean}
\end{equation}
With $u=s^2$ and $c^2=1-u$, the zero satisfies $Au^2+(2-A)u-1=0$. The product of the roots is negative, so one root is positive:
\begin{equation}
\sin^2\theta_c=\frac{A-2+\sqrt{A^2+4}}{2A}.
\end{equation}
The quadratic equals $-1$ at $u=0$ and $+1$ at $u=1$, so this root lies between them. Erosion alone leaves the rotated surface unstable below $\theta_c$ and stable above it. For a shallow cascade, $A\to0$, the equation reduces to $2u=1$ and $\theta_c\to45^\circ$. For a deep, narrow one, $A\gg1$, the expansion $\sqrt{A^2+4}\simeq A+2/A$ gives $\cos^2\theta_c\simeq1/A$, and the stable range shrinks towards grazing incidence.

\section{The recoil contribution}

Ions also push atoms along the surface without ejecting them. Let $\mu$ be the summed displacement per ion, in atom\,nm, and $M=J\mu/n$. Assume that the surface current is $M\cos\theta_{\rm loc}$ times the tangential part of $\mathbf e$, where $\theta_{\rm loc}$ is the local incidence angle.

Let $\hat{\mathbf n}$ be the surface normal and $g=1+h_x^2+h_y^2$. Then $\sqrt g\cos\theta_{\rm loc}=c+sh_x\equiv q$, and the tangential part of $\mathbf e$ is $\mathbf e+\cos\theta_{\rm loc}\hat{\mathbf n}$. Unit base area carries $\sqrt g$ of true surface, so the current referred to the base plane is $\sqrt g$ times the horizontal surface current. To first order in slope, where $g=1$,
\begin{align}
j_x&=Mq(s-qh_x)=M\left[cs+(s^2-c^2)h_x\right],\\
j_y&=Mq(-qh_y)=-Mc^2h_y .
\end{align}
Conservation of material, $h_t=-\partial_xj_x-\partial_yj_y$, gives
\begin{equation}
S_x^{\rm rec}=M(c^2-s^2),\quad S_y^{\rm rec}=Mc^2,\quad
\bar S^{\rm rec}=\tfrac12M(3c^2-1).
\end{equation}
The last form uses $s^2=1-c^2$. Averaged recoils stabilise below $54.7^\circ$, where $c^2=1/3$, and destabilise above it.

At that angle they drop out for any $\mu$, and erosion alone decides. Setting $s^2=2/3$ and $c^2=1/3$ in (\ref{eq:mean}),
\begin{equation}
\bar S=\tfrac12Na\left(\tfrac13-\tfrac29A\right)<0
\quad\Longleftrightarrow\quad A>\tfrac32
\quad\Longleftrightarrow\quad a>\sqrt3\,\sigma .
\end{equation}
In this model, a cascade deeper than $\sqrt3$ widths therefore has an unstable range of angles around $54.7^\circ$, however strong the recoils. Since recoils stabilise below this angle and destabilise above it, more recoil motion shifts the edges of the range to larger angles but cannot close it.

\section{Weighing the contributions}

Take rough, round values in the regime of 1 keV argon at 100 $\mu$A/cm$^2$ on ion-amorphised InSb: $a=3$ nm, $\sigma=1.5$ nm (so $A=2$), $Y_0=1$, $\mu=5$ atom\,nm and $B=20$ nm$^4$/s. The flux of 6.24 ions/(nm$^2$\,s) and density of 29.4 atoms/nm$^3$ give $J/n=0.212$ nm/s per atom per ion.

At $45^\circ$ the erosion speed is $v_0=0.408$ nm/s, so $Na=3\times0.408/0.707=1.73$ nm$^2$/s. The flux effect contributes $1.73\times0.5/2=0.433$ to the mean, where the last factor $1/2$ is the azimuthal average. The other entries follow in the same way, all in nm$^2$/s:
\begin{center}
\begin{tabular}{lrrr}
Part of $\bar S$ & $35^\circ$ & $45^\circ$ & $65^\circ$\\
Flux & $0.202$ & $0.433$ & $1.352$\\
Proximity & $-0.413$ & $-0.433$ & $-0.294$\\
Offset & $-0.271$ & $-0.433$ & $-0.483$\\
Recoils & $0.538$ & $0.265$ & $-0.246$\\
Sum & $0.056$ & $-0.167$ & $0.329$
\end{tabular}
\end{center}
Recoils rescue the surface at $35^\circ$. At $65^\circ$ the flux effect stabilises it against the other three. At $45^\circ$ even the flux effect and recoils together are not strong enough.

\subsection{Instability that survives: $45^\circ$}

Here $S_x=-0.433$ and $S_y=0.098$ nm$^2$/s. With a fixed beam, (\ref{eq:peak}) gives a rate of $0.433^2/80=2.34\times10^{-3}$ s$^{-1}$ at a wavelength of 60 nm. With rotation the rate is $0.167^2/80=3.5\times10^{-4}$ s$^{-1}$, about 15\% of the fixed value, at 97 nm.

Removing 2000 nm takes 4900 s. The fastest rotated wave grows by $e^{1.72}=5.6$. The original 60 nm wave lies below the cutoff wavelength of 69 nm and shrinks to 0.07 of its amplitude. Rotation thus erases the old ripple while a longer, directionless roughness grows.

The fixed-beam gain over the same depth would formally be $10^5$, which is not a prediction. A 0.1 nm starting amplitude at 60 nm has slope 0.010. It reaches slope 0.1 after about 970 s, or 0.4 $\mu$m of erosion, and the small-slope theory soon ceases to apply. From the same starting amplitude, the fastest rotated wave ends at slope 0.036. A small slope alone does not guarantee linear growth when $\bar S$ is weak, however. Keeping the slope dependence of the erosion rate, which (\ref{eq:height}) leaves out beyond first order, lowers the final amplitude of this single wave by about 8\%, and by about a quarter if it starts at 0.2 nm. The values quoted here are those of the linear law.

\subsection{Suppression: $35^\circ$ and $65^\circ$}

At $35^\circ$ the fixed beam amplifies a 92 nm wave, with wavevector along $x$, by 14 over 2000 nm; rotation reduces the same wave to 0.015 of its initial amplitude. At $65^\circ$ the fixed-beam wavevector lies along $y$. The fixed gain is 1.8 at 123 nm, and rotation turns it into 0.014.

Stability is not rapid polishing. At $35^\circ$ a wave of 1000 nm has $k^2=3.9\times10^{-5}$ nm$^{-2}$ and decays at about $2.2\times10^{-6}$ s$^{-1}$, losing only about 1\% in the 5960 s of the profile.

Uneven dwell is also more dangerous at $35^\circ$. With $S_x=-0.188$ and $S_y=0.300$ nm$^2$/s, the weighted coefficient becomes negative once $w>0.300/0.488=0.61$. At $65^\circ$, where $S_x=0.762$ and $S_y=-0.104$ nm$^2$/s, $w$ must fall below $0.104/0.866=0.12$.

\subsection{The unstable range}

With other parameters held fixed, the rotated surface is unstable below $57.2^\circ$ for $\mu=0$, between $37.0^\circ$ and $59.0^\circ$ for $\mu=5$, and between $47.7^\circ$ and $63.0^\circ$ for $\mu=10$ atom\,nm. Each range contains $54.7^\circ$, as it must for $a/\sigma=2>\sqrt3$. The case at $45^\circ$ becomes stable once $\mu$ exceeds 8.2 atom\,nm.

\section{How far the verdict can be trusted}

The approximations in the wave equation are mild at $45^\circ$. At 1 rpm the excursion of the logarithm within a turn is at most 0.011 for the fastest rotated wave. The slope term carries the pattern round a circle of radius $\gamma/\omega=3.9$ nm, small beside 97 nm. Keeping the full non-local erosion response, with the recoil term still local, lowers the rotated peak rate by less than 1\%.

For real InSb the inputs matter more. The depth, widths, $\mu$ and $B$ are model values, and $Y_0=1$ is probably low for keV argon. At fixed cascade depth, widths and angle, the sign of $\bar S$ depends on $\mu/Y_0$. Doubling $Y_0$ at $35^\circ$ doubles the erosive mean of $-0.482$ and gives $-0.964+0.538=-0.43$ nm$^2$/s, which is unstable. Even a 10\% fall in $\mu$ nearly cancels the original margin there. Under the same doubling $45^\circ$ stays unstable and $65^\circ$ stays stable. The Gaussian yield also keeps rising towards grazing incidence, whereas real yields pass through a maximum and fall. At $65^\circ$ the model yield is already $e^{As^2}=5.2$ times its value at normal incidence. If the true ratio were below about 2.2, with the erosive terms reduced in proportion and the other inputs unchanged, the rotated surface would be unstable there. The cascade shape matters as well: a width of 1.0 nm across the ion path, with 1.5 nm kept along it, gives $\bar S=-0.28$ nm$^2$/s at $65^\circ$, and a width of 1.2 nm is already enough to make it slightly negative. The 1.0 nm width also brings $45^\circ$ close to neutral, at $-0.04$ nm$^2$/s.

InSb also breaks the assumption of a single height variable, because its two elements need not sputter equally. A rough composition relaxation rate, $v_0/a=0.14$ s$^{-1}$, is close to $\omega=0.10$ s$^{-1}$, so composition could lag the beam within a turn. The resulting shift of $\bar S$ is not calculated here. The omission can be decisive: with the values chosen the model is stable at normal incidence ($\bar S=+0.74$ nm$^2$/s), whereas real InSb is reported to form nanoscale dot patterns under low-energy argon at normal incidence. The angles found above belong to the model, not to the compound. The beam also heats the sample: at normal incidence, 0.1 W/cm$^2$ over the whole sample, lost only by radiation from both faces at emissivity 0.5 to surroundings at 300 K, would give about 400 K; a tilted sample receives less power per area and stays cooler. If heating changes only $B$, it alters rates and wavelengths but not the sign of $\bar S$.

The flat-floor model is thus justified for roughness that starts small if $\bar S\ge0$ with a margin larger than the uncertainty in yield, cascade shape and recoil motion, and if dwell is even, a turn is short compared with the fixed-beam growth time, and composition feedback is weak. In this example neither stable angle is secure: a small change in yield or recoil motion can reverse the verdict at $35^\circ$, and a weaker rise of yield with angle or a narrower cascade can reverse it at $65^\circ$. With the values chosen, roughness at $45^\circ$ grows even with rotation, so the flat floor cannot be assumed there. Whether the extra broadening matters depends on the starting roughness and the depth resolution sought: a 0.1 nm wave reaches only about 0.56 nm over the profile by the linear law, and about 0.52 nm with the slope dependence of erosion kept. The remaining values are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
ion energy 1000 eV, current 100 uA/cm2
ion flux 6.242 ions/(nm2 s)
lattice constant 0.648 nm, density 29.40 atoms/nm3
J/n = 0.2123 nm/s per sputtered atom per ion
cascade depth 3.0 nm, both widths 1.5 nm
normal yield 1.0 atoms/ion, mu 5.0 atom nm
B 20.0 nm4/s, eroded depth 2000 nm, rotation 1.0 rpm
--- 35 deg: speed 0.336 nm/s, time 5956 s
erosion Sx -0.5509, Sy -0.4126 nm2/s
recoil  Sx 0.3630, Sy 0.7122 nm2/s
total   Sx -0.1879, Sy 0.2997, mean 0.0559 nm2/s
fixed: wavevector along x, wavelength 91.7 nm
fixed: peak rate 4.414e-04 1/s, gain 13.9
rotated: gain at that same wavelength 0.0151
change of larger coefficient reversing mean 37 %
--- 45 deg: speed 0.408 nm/s, time 4901 s
erosion Sx -0.4328, Sy -0.4328 nm2/s
recoil  Sx 0.0000, Sy 0.5307 nm2/s
total   Sx -0.4328, Sy 0.0979, mean -0.1674 nm2/s
fixed: wavevector along x, wavelength 60.4 nm
fixed: peak rate 2.341e-03 1/s, gain 9.64e+04
rotated: gain at that same wavelength 0.0745
change of larger coefficient reversing mean 77 %
rotated: wavelength 97.1 nm, peak rate 3.504e-04 1/s
rotated: peak gain 5.57, cutoff wavelength 68.7 nm
rotated, non-local erosion: peak rate 3.482e-04 1/s
linear final slope: fixed 1e+03, rotated 0.036
largest log-amplitude excursion in a turn 0.0106
drift speed 0.408 nm/s, circle radius 3.90 nm
composition rate v0/depth 0.136 1/s, omega 0.105 1/s
mu that would stabilise 45 deg 8.15 atom nm
--- 65 deg: speed 0.464 nm/s, time 4312 s
erosion Sx 1.4443, Sy -0.2940 nm2/s
recoil  Sx -0.6823, Sy 0.1896 nm2/s
total   Sx 0.7620, Sy -0.1044, mean 0.3288 nm2/s
fixed: wavevector along y, wavelength 123.0 nm
fixed: peak rate 1.363e-04 1/s, gain 1.8
rotated: gain at that same wavelength 0.0137
change of larger coefficient reversing mean 86 %
--- angles where the rotated mean changes sign
mu 0 atom nm: 57.2 deg
mu 5 atom nm: 37.0, 59.0 deg
mu 10 atom nm: 47.7, 63.0 deg
averaged recoil term vanishes at 54.74 deg
depth/width 2.00, threshold there 1.732
beam power 0.10 W/cm2; radiation-only temperature 401 K
(emissivity 0.5, both faces, surroundings 300 K)
\end{verbatim}
